# Wind-valence tensor at the saddle point of an fcc vacancy jump: a numerical check

```python
"""
Result under test: the electromigration wind valence Z, defined by
F_i = e * sum_j Z_ij E_j, is diagonal with three independent components
Z1, Z2, Z3 along [110], [1-10], [001] for an atom at the midpoint of an fcc
nearest-neighbour vacancy jump (site symmetry mmm). At a cubic site Z = Z0*1.

Model: free electrons (Fermi wave number k_fermi, mean free path mfp) and
s-wave point scatterers with phase shifts delta and amplitudes
f = exp(i delta) sin(delta)/k_fermi. The first scatterer is the moving atom.
Z_ij = -(mfp k_fermi/pi^2) * integral dOmega khat_j Re[f phi d_i phi*],
where phi is the wave that excites the moving atom.
Lengths are in nm, energies in eV, tensors in cube axes unless stated.
"""
import itertools
import numpy as np
from scipy import constants as const

# ---------- inputs: rough copper-interconnect regime, round phase shifts
lattice = 0.36            # nm
resistivity = 2.2         # microohm cm
temperature = 373.0       # K
current_density = 1.0     # MA/cm2
delta_atom, delta_vacancy, delta_gate = 0.3, -0.2, -0.1

density = 4 / lattice**3
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
tau = const.m_e / (density * 1e27 * const.e**2 * resistivity * 1e-8)
mfp = const.hbar * k_fermi * 1e9 * tau / const.m_e * 1e9
fermi_energy = (const.hbar * k_fermi * 1e9) ** 2 / (2 * const.m_e) / const.e
thermal_energy = const.k * temperature / const.e
field = resistivity * 1e-8 * current_density * 1e10    # V/m
field_nm = field * 1e-9                                # V/nm

frame = np.array([[1, 1, 0], [1, -1, 0], [0, 0, np.sqrt(2)]]) / np.sqrt(2)

# ---------- directions and weights for integrals over the unit sphere
cosines, cos_weights = np.polynomial.legendre.leggauss(28)
angles = 2 * np.pi * (np.arange(56) + 0.5) / 56
mu, az = [x.ravel() for x in np.meshgrid(cosines, angles, indexing="ij")]
sine = np.sqrt(1 - mu**2)
directions = np.stack([sine * np.cos(az), sine * np.sin(az), mu], axis=1)
weights = np.repeat(cos_weights, 56) * 2 * np.pi / 56


def exciting_waves(points, phases, dirs):
    """Amplitudes f_j and exciting waves phi_j from multiple scattering."""
    amp = np.exp(1j * phases) * np.sin(phases) / k_fermi
    eye = np.eye(len(points))
    dist = np.linalg.norm(points[:, None] - points[None], axis=2) + eye
    green = np.exp(1j * k_fermi * dist) / dist * (1 - eye)
    incident = np.exp(1j * k_fermi * points @ dirs.T)
    return amp, np.linalg.solve(eye - green * amp, incident)


def wave_and_gradient(where, dirs, sources, strengths):
    """Plane wave plus outgoing waves of the sources, and its gradient."""
    incident = np.exp(1j * k_fermi * where @ dirs.T)
    sep = where[:, None] - sources[None]
    dist = np.linalg.norm(sep, axis=2)
    green = np.exp(1j * k_fermi * dist) / dist
    slope = (green * (1j * k_fermi - 1 / dist) / dist)[..., None] * sep
    grad = 1j * k_fermi * incident[..., None] * dirs[None]
    grad = grad + np.einsum("psc,sd->pdc", slope, strengths)
    return incident + green @ strengths, grad


def force_factor(points, phases, dirs):
    """Re[f phi grad phi*] at the moving atom for each incident direction."""
    amp, phi = exciting_waves(points, phases, dirs)
    strengths = amp[1:, None] * phi[1:]
    wave, grad = wave_and_gradient(points[:1], dirs, points[1:], strengths)
    return np.real(amp[0] * wave[0][:, None] * grad[0].conj())


def wind_tensor(points, phases, path_factor=1.0):
    push = force_factor(points, phases, directions)
    total = np.einsum("d,di,dj->ij", weights * path_factor, push, directions)
    return -mfp * k_fermi / np.pi**2 * total


def weak_geometry(points):
    """Sum of -1/2 d_a d_b j0(x)^2 over the given separations from the atom."""
    total = np.zeros((3, 3))
    for point in points:
        x = k_fermi * np.linalg.norm(point)
        unit = point / np.linalg.norm(point)
        j = np.sin(x) / x
        j1 = (np.cos(x) - j) / x
        j2 = -j - 2 * j1 / x
        radial = np.outer(unit, unit)
        total -= 0.5 * (2 * j * j1 / x * (np.eye(3) - radial)
                        + 2 * (j1**2 + j * j2) * radial)
    return total


def principal(tensor):
    return frame @ tensor @ frame.T


def off_diagonal(tensor):
    return np.max(np.abs(tensor - np.diag(np.diag(tensor))))


# ---------- fcc sites in units of half the lattice parameter
sites = np.array([s for s in itertools.product(range(-4, 5), repeat=3)
                  if sum(s) % 2 == 0], dtype=float)


def shell(origin, squared_distance):
    rel = sites - origin
    keep = np.isclose(np.sum(rel**2, axis=1), squared_distance)
    return rel[keep] * lattice / 2


def saddle_cluster(jump):
    middle = np.array(jump) / 2
    ends, gate = shell(middle, 0.5), shell(middle, 1.5)
    assert len(ends) == 2 and len(gate) == 4
    return np.vstack([np.zeros((1, 3)), ends, gate])


# ---------- symmetry groups found from the atomic positions
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        operations.append(np.diag(signs) @ np.eye(3)[list(perm)])


def site_group(origin, vacancies):
    rel = np.array([s - origin for s in sites
                    if not any(np.allclose(s, v) for v in vacancies)])
    rel = rel[np.sum(rel**2, axis=1) < 9.1]
    original = {tuple(np.rint(2 * r).astype(int)) for r in rel}
    return [op for op in operations
            if {tuple(np.rint(2 * op @ r).astype(int)) for r in rel} == original]


def free_components(group, rank):
    return int(round(np.mean([np.trace(op) ** rank for op in group])))


zero, hop = np.zeros(3), np.array([1.0, 1.0, 0.0])
groups = {"saddle": site_group(hop / 2, [zero, hop]),
          "start site": site_group(zero, [hop]),
          "cubic site": site_group(zero, [])}
orders = [len(g) for g in groups.values()]
counts = [free_components(g, 2) for g in groups.values()]
vectors = [free_components(g, 1) for g in groups.values()]
assert orders == [8, 4, 48] and counts == [3, 3, 1] and vectors == [0, 1, 0]
rng = np.random.default_rng(4)
trial = rng.normal(size=(3, 3))
averaged = {name: np.mean([op @ trial @ op.T for op in g], axis=0)
            for name, g in groups.items()}
for name in ("saddle", "start site"):
    assert np.allclose(principal(averaged[name]),
                       np.diag(np.diag(principal(trial))), atol=1e-12)
assert np.allclose(averaged["cubic site"], np.eye(3) * np.trace(trial) / 3)

# ---------- the saddle complex
cluster = saddle_cluster(hop)
phases = np.array([delta_atom] + 2 * [delta_vacancy] + 4 * [delta_gate])
z_cube = wind_tensor(cluster, phases)
z_main = principal(z_cube)
z_values = np.diag(z_main)
scale = np.max(np.abs(z_values))
assert off_diagonal(z_main) < 1e-9 * scale
gaps = [abs(z_values[i] - z_values[j]) for i, j in ((0, 1), (0, 2), (1, 2))]
assert min(gaps) > 0.02 * scale

# independence: three parameter choices give linearly independent triples
rows = []
for vac, gate in ((0.0, 0.0), (delta_vacancy, 0.0), (delta_vacancy, delta_gate)):
    choice = np.array([delta_atom] + 2 * [vac] + 4 * [gate])
    triple = np.diag(principal(wind_tensor(cluster, choice)))
    rows.append(triple / np.linalg.norm(triple))
independence = abs(np.linalg.det(np.array(rows)))
assert independence > 0.005

# cubic site with its twelve neighbours
neighbours = shell(zero, 2.0)
assert len(neighbours) == 12
z_cubic = wind_tensor(np.vstack([np.zeros((1, 3)), neighbours]),
                      np.array([delta_atom] + 12 * [delta_gate]))
assert np.allclose(z_cubic, np.eye(3) * z_cubic[0, 0], atol=1e-9 * scale)

# lone atom against density * cross section * mean free path
z_lone = wind_tensor(np.zeros((1, 3)), np.array([delta_atom]))
cross_section = 4 * np.pi * np.sin(delta_atom) ** 2 / k_fermi**2
assert np.allclose(z_lone, -density * cross_section * mfp * np.eye(3),
                   atol=1e-9 * scale)

# force formula against momentum flux through a small sphere round the atom
beam = np.array([[0.48, 0.60, 0.64]])
beam /= np.linalg.norm(beam)
amp, phi = exciting_waves(cluster, phases, beam)
radius = 0.05
wave, grad = wave_and_gradient(radius * directions, beam, cluster,
                               amp[:, None] * phi)
wave, grad = wave[:, 0], grad[:, 0]
normal_slope = np.sum(directions * grad, axis=1)
pressure = 0.5 * (np.sum(abs(grad) ** 2, axis=1) - k_fermi**2 * abs(wave) ** 2)
flux = (np.real(grad.conj() * normal_slope[:, None])
        - directions * pressure[:, None])
force_flux = -radius**2 * weights @ flux
force_formula = 4 * np.pi * force_factor(cluster, phases, beam)[0]
assert np.allclose(force_flux, force_formula, atol=1e-7)
leak = radius**2 * weights @ np.imag(wave.conj() * normal_slope)
assert abs(leak) < 1e-8

# covariance under a general rotation combined with inversion
rotation, _ = np.linalg.qr(rng.normal(size=(3, 3)))
rotation *= -np.sign(np.linalg.det(rotation))
shifted = cluster.copy()
shifted[0] += np.array([0.010, 0.015, -0.020])
z_shifted = wind_tensor(shifted, phases)
z_rotated = wind_tensor(shifted @ rotation.T, phases)
assert np.allclose(z_rotated, rotation @ z_shifted @ rotation.T,
                   atol=1e-8 * scale)
assert off_diagonal(principal(z_shifted)) > 1e-4 * scale

# off the midpoint but still on the jump line the axes stay the same
on_line = cluster.copy()
on_line[0] += 0.02 * frame[0]
z_line = principal(wind_tensor(on_line, phases))
assert off_diagonal(z_line) < 1e-9 * scale

# weak-scattering closed form against multiple scattering
ends_geometry = weak_geometry(cluster[1:3])
gate_geometry = weak_geometry(cluster[3:])
weak_bracket = (delta_atom * np.eye(3) / 3 + delta_vacancy * ends_geometry
                + delta_gate * gate_geometry)
z_weak = -4 * mfp * k_fermi / np.pi * delta_atom * weak_bracket
small = 1e-4
z_small = wind_tensor(cluster, small * phases) / small**2
assert np.allclose(z_small, z_weak, atol=1e-3 * np.max(np.abs(z_weak)))

# wind drift from the biased rates of all twelve jumps, with the midpoint force
# taken as constant along each path; Z1 in fact varies strongly along the path,
# so this tests the cubic symmetry of the drift, not its size
field_direction = np.array([0.2, 0.5, 0.9])
field_direction /= np.linalg.norm(field_direction)
jumps = [s for s in sites if np.isclose(s @ s, 2)]
assert len(jumps) == 12
drift = np.zeros(3)
for jump in jumps:
    step = jump * lattice / 2
    push = wind_tensor(saddle_cluster(jump), phases) @ field_direction * field_nm
    drift += step * np.expm1(step @ push / (2 * thermal_energy))
diffusivity = sum((j * lattice / 2) @ (j * lattice / 2) for j in jumps) / 6
z_drift = drift * thermal_energy / (diffusivity * field_nm)
assert np.allclose(z_drift, z_values[0] * field_direction, atol=1e-6 * scale)

# ---------- sizes of neglected effects
far = shell(hop / 2, 2.5)
z_far = np.diag(principal(wind_tensor(np.vstack([cluster, far]),
                np.append(phases, len(far) * [delta_gate]))))
relaxed = cluster.copy()
relaxed[3:] *= 1.05
z_relaxed = np.diag(principal(wind_tensor(relaxed, phases)))
thermal_shift = 0.01
vibrating = cluster.copy()
vibrating[0] += thermal_shift * frame.sum(axis=0)
z_vibrating = principal(wind_tensor(vibrating, phases))
cubic_harmonic = np.sum(directions**4, axis=1) - 0.6
anisotropy = 1 + 0.5 * cubic_harmonic
z_anisotropic = principal(wind_tensor(cluster, phases, anisotropy))
assert off_diagonal(z_anisotropic) < 1e-9 * scale
delta_p = 0.1
p_ratio = ((np.sin(delta_atom - delta_p) ** 2 + 2 * np.sin(delta_p) ** 2)
           / np.sin(delta_atom) ** 2)

# ---------- derived example numbers
jump_length = lattice / np.sqrt(2)
force_along = z_values[0] * field_nm
bias = force_along * jump_length / 2
force_100 = z_cube @ np.array([1.0, 0.0, 0.0])
tilt = np.degrees(np.arccos(-force_100[0] / np.linalg.norm(force_100)))


def show(label, value, unit="", digits=4):
    numbers = " ".join(f"{v:.{digits}g}" for v in np.atleast_1d(value))
    print(f"{label}: {numbers} {unit}".rstrip())


show("Lattice parameter", lattice, "nm")
show("Resistivity", resistivity, "microohm cm")
show("Temperature", temperature, "K")
show("Current density", current_density, "MA/cm2")
show("Phase shifts atom, vacancy, gate",
     [delta_atom, delta_vacancy, delta_gate], "rad")
show("Group orders saddle, start, cubic", orders)
show("Free tensor components, same order", counts)
show("Free vector components, same order", vectors)
show("Electron density", density, "nm^-3")
show("Fermi wave number", k_fermi, "nm^-1")
show("Fermi energy", fermi_energy, "eV")
show("Relaxation time", tau * 1e15, "fs")
show("Mean free path", mfp, "nm")
show("Jump length", jump_length, "nm")
show("Distance atom to vacancy", np.linalg.norm(cluster[1]), "nm")
show("Distance atom to gate atom", np.linalg.norm(cluster[3]), "nm")
show("Lone-atom cross section", cross_section, "nm^2")
show("Lone-atom valence", z_lone[0, 0])
show("Saddle Z1, Z2, Z3", z_values)
show("Cube-axis Zxx, Zxy, Zzz", [z_cube[0, 0], z_cube[0, 1], z_cube[2, 2]])
show("Cubic-site Z0", z_cubic[0, 0])
show("Independence determinant", independence)
show("Weak geometry, two ends, axes 1 2 3", np.diag(principal(ends_geometry)))
show("Weak geometry, four gates, axes 1 2 3", np.diag(principal(gate_geometry)))
show("Weak-scattering Z1, Z2, Z3", np.diag(principal(z_weak)))
show("Momentum-flux force, cube axes", force_flux, "hbar^2/m")
show("Formula force, cube axes", force_formula, "hbar^2/m")
show("Z1, Z2, Z3 at 0.02 nm along jump line", np.diag(z_line))
show("Wind drift valence along field, if midpoint force held on whole path", z_drift @ field_direction)
show("Electric field", field / 100, "V/cm")
show("Force along jump, field along [110]", force_along * 1e6, "microeV/nm")
show("The same force", force_along * const.e * 1e9 * 1e15, "fN")
show("Midpoint force times half the jump length (not the path work)", bias * 1e6, "microeV")
show("Thermal energy", thermal_energy * 1e3, "meV")
show("Tilt of force from -E, field along [100]", tilt, "degrees")
show("Neglect: assumed p-wave phase shift", delta_p, "rad")
show("Neglect: lone-atom valence ratio with p wave", p_ratio)
show("Neglect: Z1, Z2, Z3 with 4 farther atoms", z_far)
show("Neglect: Z1, Z2, Z3 with gate 5% outward", z_relaxed)
show("Neglect: assumed thermal shift per axis, moving atom only", thermal_shift, "nm")
show("Neglect: Z1, Z2, Z3 at thermal shift", np.diag(z_vibrating))
show("Neglect: largest off-diagonal at shift", off_diagonal(z_vibrating))
show("Neglect: largest Zij-Zji at shift",
     np.max(np.abs(z_vibrating - z_vibrating.T)))
show("Neglect: path anisotropy min, max on the quadrature grid", [anisotropy.min(), anisotropy.max()])
show("Neglect: Z1, Z2, Z3 with anisotropy", np.diag(z_anisotropic))
show("Neglect: direct valence +1 over |Z1|, |Z2|, |Z3|", 1 / np.abs(z_values))
show("Neglect: thermal over Fermi energy", thermal_energy / fermi_energy)
show("Neglect: field energy per free path over Fermi energy",
     field_nm * mfp / fermi_energy)
show("Neglect: s-wave Friedel charge, separate scatterers (full vacancy needs -1)",
     2 / np.pi * phases.sum())
print("checks complete")
```

It prints:

```
Lattice parameter: 0.36 nm
Resistivity: 2.2 microohm cm
Temperature: 373 K
Current density: 1 MA/cm2
Phase shifts atom, vacancy, gate: 0.3 -0.2 -0.1 rad
Group orders saddle, start, cubic: 8 4 48
Free tensor components, same order: 3 3 1
Free vector components, same order: 0 1 0
Electron density: 85.73 nm^-3
Fermi wave number: 13.64 nm^-1
Fermi energy: 7.09 eV
Relaxation time: 18.81 fs
Mean free path: 29.71 nm
Jump length: 0.2546 nm
Distance atom to vacancy: 0.1273 nm
Distance atom to gate atom: 0.2205 nm
Lone-atom cross section: 0.005898 nm^2
Lone-atom valence: -15.02
Saddle Z1, Z2, Z3: -17.59 -10.38 -13.07
Cube-axis Zxx, Zxy, Zzz: -13.99 -3.605 -13.07
Cubic-site Z0: -17.23
Independence determinant: 0.03073
Weak geometry, two ends, axes 1 2 3: -0.2632 0.2762 0.2762
Weak geometry, four gates, axes 1 2 3: 0.02039 -0.1554 -0.3313
Weak-scattering Z1, Z2, Z3: -23.32 -9.337 -12.06
Momentum-flux force, cube axes: 0.619 0.7386 1.081 hbar^2/m
Formula force, cube axes: 0.619 0.7386 1.081 hbar^2/m
Z1, Z2, Z3 at 0.02 nm along jump line: -16.44 -9.76 -12.39
Wind drift valence along field, if midpoint force held on whole path: -17.59
Electric field: 2.2 V/cm
Force along jump, field along [110]: -3.87 microeV/nm
The same force: -0.6201 fN
Midpoint force times half the jump length (not the path work): -0.4926 microeV
Thermal energy: 32.14 meV
Tilt of force from -E, field along [100]: 14.45 degrees
Neglect: assumed p-wave phase shift: 0.1 rad
Neglect: lone-atom valence ratio with p wave: 0.6802
Neglect: Z1, Z2, Z3 with 4 farther atoms: -17.72 -9.441 -13.42
Neglect: Z1, Z2, Z3 with gate 5% outward: -17.65 -9.95 -12
Neglect: assumed thermal shift per axis, moving atom only: 0.01 nm
Neglect: Z1, Z2, Z3 at thermal shift: -17.4 -10.38 -13.01
Neglect: largest off-diagonal at shift: 0.06558
Neglect: largest Zij-Zji at shift: 0.02633
Neglect: path anisotropy min, max on the quadrature grid: 0.8682 1.194
Neglect: Z1, Z2, Z3 with anisotropy: -17.57 -10.68 -12.9
Neglect: direct valence +1 over |Z1|, |Z2|, |Z3|: 0.05684 0.09631 0.0765
Neglect: thermal over Fermi energy: 0.004534
Neglect: field energy per free path over Fermi energy: 9.22e-07
Neglect: s-wave Friedel charge, separate scatterers (full vacancy needs -1): -0.3183
checks complete
```
